# Ring-to-ring solution for the free-molecular beam of a conical crucible

## A wrong answer that passes three checks

A conical crucible has a charge of radius 6 mm at the bottom, a mouth of radius 12 mm and a length of 40 mm. Dividing its wall into 160 rings and solving for the exchange of molecules between them gives a transmission $W=0.558$: this fraction of the molecules emitted by the charge leaves through the mouth. The calculation was repeated with a deliberately spoiled view-factor formula, in which every distance $h$ between cross-sections was replaced by $h(1+0.3h/L)$. Reciprocity and the row sums still held to rounding. With equal sources closing both ends, the wall impingement was still uniform, to $4\times10^{-15}$. Yet the transmission came out as 0.532, almost 5 % too low.

The three checks are therefore necessary but not sufficient. The derivation below shows why, and which further checks have the power to detect such a fault.

## Model and conventions

The axis is $z$, with the charge at $z=0$ and the mouth at $z=L$. The wall radius is $r(z)=R_0+tz$, with $t=(R_1-R_0)/L>0$. The assumptions are:

- The flat charge emits a uniform flux $J_0$ with the cosine law, and keeps every molecule that returns to it.
- The wall re-emits every arriving molecule from the same place, again with the cosine law.
- Molecules do not collide in the gas, and none return from outside.

In steady state the wall emits as much as it receives, whatever its local temperature, provided that nothing condenses. Let $w(z)$ be the wall impingement divided by $J_0$.

A cosine emitter of flux $J$ sends $J\cos\theta\,d\Omega/\pi$ into solid angle $d\Omega$ per unit area. Two surface elements a distance $D$ apart thus have the exchange area

$$dE=\frac{\cos\theta_1\cos\theta_2}{\pi D^2}\,dA_1dA_2 .\qquad(1)$$

Multiplied by the flux emitted at one element, it gives the rate of arrival at the other. It is symmetric. If $F_{ij}$ is the fraction emitted by ring $i$ that reaches ring $j$, then $E_{ij}=A_iF_{ij}=A_jF_{ji}$. This is reciprocity.

## Exchange between two discs

Two coaxial discs with radii $r_1,r_2$ at heights $0$ and $h$ are sections of one sphere, of radius $\rho$ and centre height $z_0$:

$$\rho^2=r_1^2+z_0^2=r_2^2+(h-z_0)^2 .$$

A chord of a sphere makes the same angle $\beta$ with both end normals and has length $D=2\rho\cos\beta$. Equation (1) then gives $dE=dA_1dA_2/(4\pi\rho^2)$, independent of position. A straight line through both discs meets the cap below the first and the cap above the second, and every line joining these caps passes through both discs. The measure $\cos\theta\,dA\,d\Omega$ of a bundle of lines is the same on any surface that it crosses, so the discs and the caps have the same exchange area.

The cap heights are $p=\rho-z_0$ and $q=\rho-h+z_0$, and their areas are $2\pi\rho p$ and $2\pi\rho q$. Hence

$$G=\frac{(2\pi\rho p)(2\pi\rho q)}{4\pi\rho^2}=\pi pq .$$

To eliminate the sphere, put $p'=\rho+z_0$ and $q'=\rho+h-z_0$. Then $pp'=r_1^2$ and $qq'=r_2^2$, so the product of $pq$ and $p'q'$ is $r_1^2r_2^2$. Multiplying out gives their sum:

$$pq+p'q'=2\rho^2+2hz_0-2z_0^2=r_1^2+r_2^2+h^2\equiv S .$$

Thus $pq$ and $p'q'$ are the roots of $x^2-Sx+r_1^2r_2^2=0$. Since $p'q'-pq=2\rho h>0$, the smaller root is needed:

$$G=\frac{\pi}{2}\left[S-\sqrt{S^2-4r_1^2r_2^2}\right]=\frac{2\pi r_1^2r_2^2}{S+\sqrt{S^2-4r_1^2r_2^2}} .\qquad(2)$$

The second form avoids the outer subtraction, which loses digits when the discs are far apart. For close discs of similar radius, the radicand is better computed as $[(r_1-r_2)^2+h^2][(r_1+r_2)^2+h^2]$. For $h\to0$ with equal radii $G$ becomes the disc area; for large $h$ it tends to $\pi r_1^2r_2^2/h^2$. For charge and mouth, $S=36+144+1600=1780\ \mathrm{mm^2}$ and $G=9.1645\ \mathrm{mm^2}$.

## From discs to rings

Cut the wall at heights $z_0=0,z_1,\ldots,z_M=L$, where $z_0$ now denotes the lowest section. Let $G_{kl}$ be the exchange area of sections $k$ and $l$, with $G_{kk}=a_k=\pi r_k^2$. Ring $i$ lies between sections $i$ and $i+1$, for $i=0,\ldots,M-1$.

Take ring $j$ above ring $i$. Because the frustum is convex, a ray that descends through section $j$ and later through section $i$ also passes section $i+1$. Rays that pass $i+1$ but miss $i$ strike ring $i$. The exchange between section $j$ and ring $i$ is therefore $G_{i+1,j}-G_{ij}$. Subtracting the part that also passes section $j+1$ leaves the part that ends on ring $j$:

$$E_{ij}=(G_{i+1,j}-G_{ij})-(G_{i+1,j+1}-G_{i,j+1})=-H_{ij},$$

$$H_{ij}=G_{i+1,j+1}-G_{i+1,j}-G_{i,j+1}+G_{ij}.\qquad(3)$$

Symmetry covers $j<i$. For the exchange of a ring with itself, subtract from its area what leaves through its two end sections:

$$E_{ii}=A_i-(a_i-G_{i,i+1})-(a_{i+1}-G_{i,i+1})=A_i-H_{ii}.$$

Both cases read $E_{ij}=A_i\delta_{ij}-H_{ij}$. The exchanges of ring $i$ with charge and mouth are

$$b_i=G_{0i}-G_{0,i+1},\qquad m_i=G_{M,i+1}-G_{Mi}.$$

Now approximate $w$ by a constant $w_i$ on each ring and balance each ring as a whole: $A_iw_i=b_i+\sum_jE_{ij}w_j$. The ring areas cancel, leaving

$$\sum_jH_{ij}w_j=b_i .\qquad(4)$$

The escaping flow is the direct flow plus that from the wall:

$$a_0W=G_{0M}+\sum_i m_iw_i .\qquad(5)$$

The algorithm is to tabulate $G$ by (2), difference it twice, solve (4) and evaluate (5).

One ring can be worked by hand. With $a_0=113.10$ and $a_1=452.39\ \mathrm{mm^2}$,

$$w=\frac{a_0-G}{a_0+a_1-2G}=\frac{103.93}{547.16}=0.190,$$

$$W=\frac{9.16+0.190\times443.22}{113.10}=0.825 .$$

This is 48 % above the fine-mesh value. A single ring re-emits uniformly over the whole wall, so molecules that struck near the charge are released near the mouth without having to work their way up.

## Why the three checks are blind

Summing (3) over $j$, neighbouring terms cancel:

$$\sum_jH_{ij}=G_{i+1,M}-G_{iM}-G_{i+1,0}+G_{i0}=m_i+b_i .\qquad(6)$$

This is the row sum $\sum_jE_{ij}+b_i+m_i=A_i$. If a source of flux $J_0$ also closes the mouth, the right side of (4) becomes $b_i+m_i$, and $w_i=1$ solves it. Physically, every surface then emits the same flux, as in a closed box in equilibrium.

The proof of (6) used the symmetry of $G$ and nothing else about its values. The spoiled formula is symmetric, so it passes. These checks can reveal a misplaced index or a lost end term, but not a wrong disc function that is symmetric.

The row-sum and closed-end checks gain power when the exchange areas come from (1) without discs. Reciprocity does not, because (1) is itself symmetric; it becomes a real test when the two directions are computed separately from the emission law, as is done with rays below. Consider wall points at heights $z,z'$, with radii $r,r'$ and azimuth difference $\phi$. Put $u=1-\cos\phi$ and $s^2=1+t^2$. The inward normal at the first point, placed at azimuth zero, is $(-1,0,t)/s$. Its product with the vector to the second point is

$$\frac{r-r'\cos\phi+t(z'-z)}{s}=\frac{r'u}{s},$$

because $t(z'-z)=r'-r$. The other end likewise gives $ru/s$. The squared distance is

$$D^2=(r'-r)^2+(z'-z)^2+2rr'u=2rr'(a+u),\qquad a=\frac{s^2(z'-z)^2}{2rr'} .$$

The area elements are $2\pi rs\,dz$ and $r's\,d\phi\,dz'$. The exchange per $dz\,dz'$ is therefore

$$k=\frac12\int_0^{2\pi}\frac{u^2}{(a+u)^2}d\phi=\frac12\int_0^{2\pi}\left[1-\frac{2a}{a+u}+\frac{a^2}{(a+u)^2}\right]d\phi .$$

The substitution $\tau=\tan(\phi/2)$ gives $\int d\phi/(a+u)=2\pi/\sqrt{a(a+2)}$. Minus its derivative with respect to $a$ is $\int d\phi/(a+u)^2=2\pi(a+1)/[a(a+2)]^{3/2}$. Inserting both,

$$k=\pi\left[1-\frac{\sqrt a\,(a+3)}{(a+2)^{3/2}}\right].\qquad(7)$$

Near equal heights $\sqrt a$ is proportional to $|z-z'|$, so the kernel is finite but has a cusp there. The square of integration for a ring with itself is therefore split along its diagonal.

For eight rings, (7) was integrated over all ring pairs, and (1) over each ring and each end disc. The largest difference from the disc formulas was $5\times10^{-14}$ of the smallest ring area. The row sums, which are no longer built in, closed to $3\times10^{-14}$ relative to the ring areas, and the closed-end solution was uniform to $4\times10^{-14}$.

Reciprocity was also tested by shooting 300 000 cosine-distributed rays from each of two rings, the second and sixth from the bottom. The exchange areas were $6.12\pm0.07$ and $6.29\pm0.08\ \mathrm{mm^2}$ in the two directions, against 6.21 from (3). The uncertainties are one standard error.

## Discretization error

Equation (6) gives $m=H\mathbf 1-b$, and $\sum_i b_i=a_0-G_{0M}$ because the sum telescopes. Since $H$ is symmetric, (4) turns (5) into

$$a_0W=G_{0M}+\mathbf 1^TH w-b^Tw=a_0-b^TH^{-1}b .\qquad(8)$$

The last term is the flow returned to the charge. The matrix $H$ is positive definite, since (6) also gives

$$v^THv=\tfrac12\sum_{ij}E_{ij}(v_i-v_j)^2+\sum_i(b_i+m_i)v_i^2>0\quad(v\neq0).$$

Completing the square,

$$2b^Tv-v^THv=b^TH^{-1}b-(v-w)^TH(v-w),$$

so $b^TH^{-1}b$ is the maximum of the left side over all step functions $v$. If every ring is subdivided, the old step functions remain available with unchanged values of the left side. The maximum cannot fall, so $W$ cannot rise. In exact arithmetic the computed $W_M$ is an upper bound to the continuous solution of this model.

The excess is $Q[w-w_M]/a_0$, where $w$ is now the continuous solution and $Q[f]=\int f^2dA-\iint ff'\,dE$. The step function $w_M$ minimizes it. From $|ff'|\le(f^2+f'^2)/2$ follows $Q[f]\le2\int f^2dA$. A step function equal to $w$ at the ring centres differs from it by at most $\frac12\delta\max|dw/dz|$, for ring height $\delta$. Therefore

$$0\le W_M-W\le\frac{A_{\rm wall}\,\delta^2}{2a_0}\max\left|\frac{dw}{dz}\right|^2 .$$

The slope is bounded, because the charge term is smooth and (7) has merely a cusp. The error thus falls at least as fast as $\delta^2$.

With 40, 80 and 160 rings, $W=0.558317$, $0.557942$ and $0.557848$. The values fall, and successive shifts have the ratio 4.00. If this ratio persists, the remaining error is one third of the last shift, about $3\times10^{-5}$. That is far below the uncertainty of the physical assumptions. Clean convergence does not vouch for the disc function: the spoiled formula also falls monotonically with the ratio 4.00.

## Reading the wall solution

The impingement falls from 0.69 in the lowest ring to 0.21 near mid-height and 0.05 in the top ring. A cylinder gives a useful comparison. By linearity, the solution for a charge at the bottom and that for an equal source at the mouth add to 1. In a cylinder they are mirror images, so $w=1/2$ at mid-height. The cone loses this symmetry, and its wide mouth drains the upper wall.

In the limit $L\to0$ at fixed radii, all molecules from the charge escape directly: $G_{0M}\to a_0$, $b_i\to0$ and $W\to1$. The spoiled formula passes this limit and the cylinder value $1/2$ as well.

A simulation of 300 000 test particles, which traces flights and uses none of the exchange formulas, gave $W=0.5577\pm0.0009$. Wall hits in eight bands agreed with $w$ within 1 %.

## The beam

Along a ray the emitted flow per projected area and solid angle is constant: $J_0/\pi$ if the ray began at the charge, and $J_0w_j/\pi$ if it began at ring $j$. Look back through the mouth at angle $\theta$ to the axis. At section $k$ the lines have shifted sideways by $d_k=(L-z_k)\tan\theta$. Let $Q_k(\theta)$ be the area common to the mouth circle and the circle of section $k$, displaced by $d_k$. By convexity, the part of the mouth showing ring $j$ is $Q_{j+1}-Q_j$. The far-field intensity is

$$\frac{I(\theta)}{J_0}=\frac{\cos\theta}{\pi}\left[Q_0+\sum_jw_j(Q_{j+1}-Q_j)\right].\qquad(9)$$

When circles of radii $R$ and $r$ cross at centre distance $d$, the common area is two sectors minus two equal triangles with sides $R,r,d$:

$$Q=R^2\alpha+r^2\beta-\tfrac12\sqrt{(R+r-d)(d+r-R)(d-r+R)(d+r+R)},$$

where $\cos\alpha=(d^2+R^2-r^2)/(2dR)$ and $\cos\beta=(d^2+r^2-R^2)/(2dr)$. For $d\ge R+r$ it is zero; for $d\le|R-r|$ it is the smaller circle.

The same geometry checks (2): $2\int_0^{\pi/2}Q_0\sin\theta\cos\theta\,d\theta$ must equal $G_{0M}$. Quadrature gives $9.1645\ \mathrm{mm^2}$, as before. The integral of (9) over the hemisphere reproduced $a_0W$ within a relative $10^{-4}$. This check does detect the spoiled formula: its $w$ gives $0.580\,a_0$ by this integral, against its own $W=0.532$. In six angular bins, the test particles deviated from (9) by at most 1.8 standard errors.

On the axis $Q_k=\pi r_k^2$, and $I(0)/J_0=60.5\ \mathrm{mm^2/sr}$. The charge contributes $R_0^2=36$, or 60 %. Over all angles its direct share is merely $9.16/(113.10\times0.558)=14.5\,\%$.

Up to the cone half-angle, 8.5°, every displaced section lies inside the mouth circle, so $I/I(0)=\cos\theta$. Beyond it the charge is progressively hidden. It disappears when $L\tan\theta=R_0+R_1$, at 24.2°, and the remaining beam comes from the wall. Thus $I/I(0)$ is 0.958 at 10°, 0.569 at 20° and 0.324 at 30°; a cosine source would still have 0.866 at 30°. Half intensity is reached at 21.9°.

## A lithium fluoride source

Take solid LiF at 950 K and $10^{-4}$ Torr, with density $2.64\ \mathrm{g/cm^3}$. These are nominal inputs for a rough estimate, not reference data. For monomers emitted at the full equilibrium rate, $J_0=p/\sqrt{2\pi mk_BT}=2.24\times10^{16}\ \mathrm{cm^{-2}s^{-1}}$. The escaping flow is $0.558\times1.131\ \mathrm{cm^2}\times J_0=1.41\times10^{16}\ \mathrm{s^{-1}}$, or 2.2 mg/h.

A plate stands $D=200$ mm above the mouth. A cone of half-angle $\psi$ about its normal contributes $\frac1\pi\int\cos\theta\,d\Omega=\sin^2\psi$. The axial flux therefore follows from (9) without its prefactor $\cos\theta/\pi$, with each $Q_k$ replaced by

$$\sin^2\psi_k=\frac{r_k^2}{r_k^2+(D+L-z_k)^2}.$$

The far-field estimate $I(0)/D^2$ is 1.231 times this flux. Nearly all of the difference comes from the charge, which lies 40 mm deeper than the mouth and is overestimated by a factor 1.44. The wall term is overestimated by only 1 %, because its greater distance is almost offset by the wall being seen more openly from a finite distance. An inverse-square law would reproduce the axial value if the distance were $200\sqrt{1.231}=222$ mm, measured from a point 22 mm inside the mouth. This point shifts with the plate distance, from 19 mm at $D=50$ mm to 23 mm at $D=1000$ mm.

The axial flux is $J_0\times60.5/(200^2\times1.231)=2.75\times10^{13}\ \mathrm{cm^{-2}s^{-1}}$. Each LiF unit occupies $1.63\times10^{-23}\ \mathrm{cm^3}$ in the film, so the rate is 0.0045 nm/s if everything sticks. A 1 nm film takes about 220 s. Tracing rays from off-axis plate points gives 97.6 % of the central flux at 25 mm and 86.7 % at 50 mm.

LiF layers about 1 nm thick serve as electron-injection layers in organic light-emitting diodes, and for that use this source is slow. At such a rate the vacuum matters: residual water vapour at $10^{-7}$ Torr and 300 K would strike the film about $4.8\times10^{13}$ times per $\mathrm{cm^2}$ and second, more often than LiF does. The rate is proportional to a steeply temperature-dependent pressure, so its absolute value is much less certain than the beam shape. LiF vapour also contains a large share of dimers, roughly a quarter to over a half of the pressure under these conditions, so the monomer case is a limit rather than the typical case. If it were all dimers at the same pressure, the molecular flux would fall by $\sqrt2$ while each molecule carried two units, so the rate would rise by 41 %. The beam shape would not change.

Real crucibles can have a cold lip. If the top 5 mm of wall kept every molecule that struck it, with the charge unchanged, (4) would apply to the warm rings alone, with $w_j$ replaced by zero emission on the lip. Then $W$ falls from 0.558 to 0.419, while the axial plate flux falls by 6 %. Test particles gave 0.421 for this $W$, about two standard errors higher. The drop in transmission is thus a poor guide to the change on the axis. The charge itself loses slightly more than before, 0.567 of its emitted flux, of which 0.149 stays on the lip.

Depletion can matter more there, though only slowly. Suppose that the cone continues below $z=0$ and is filled with charge up to that height. A charge surface sunk by 10 mm then has radius 4.5 mm and 56 % of the area. At fixed temperature and plate position, the axial flux falls to 63 % of its initial value. The 10 mm of solid LiF weigh 2.3 g, however, which takes more than 1000 hours to evaporate at 2.2 mg/h or less.

Collisions set the pressure limit. Equating the dipole energy $\mu^2/(4\pi\epsilon_0r^3)$ to $k_BT$, with a rough monomer dipole moment of 6.3 D (the rhombic dimer has none, so the estimate covers monomer pairs only), gives a collision radius of 0.67 nm and a mean free path of about 0.5 m at the charge pressure. The dipole energy also depends on orientation, which this estimate ignores, so the cross-section and the collision counts below could be off by tens of per cent or more. With the computed density along the axis, a molecule flying straight from the charge to the plate makes about 0.023 collisions inside the crucible and 0.002 beyond the mouth. Most escaping molecules strike the wall first, so they travel further inside and collide more often: about 0.06 times on average over all escaping molecules. This estimate takes the wall to be as hot as the charge and uses the mean relative speed of an isotropic gas, which at fixed cross-section overstates the straight-flight count by about a fifth inside the crucible and by a factor of two beyond the mouth. At fixed temperature the count is proportional to pressure, so $10^{-2}$ Torr would give 2.3 collisions inside the crucible even for the straight flight. LiF reaches that pressure only at a higher temperature; this estimate then scales as $pT^{-5/3}$ and gives somewhat less than two. The free-molecular solution for the wall and the transmission therefore fails at a lower pressure than that. The numerical output follows.

## Table of computed values

```
charge radius, mouth radius, length: 6, 12, 40 mm
cone half-angle: 8.53 deg
charge-mouth exchange area G: 9.1645 mm^2
same from angular overlap integral: 9.1645 mm^2
one ring: w = 0.1900, W = 0.8254
rings 2 and 6 of 8, exchange area: 6.211 mm^2
  rays 2 to 6: 6.121 +- 0.067 mm^2
  rays 6 to 2: 6.292 +- 0.081 mm^2
largest exchange error / smallest ring area: 5.4e-14
quadrature matrix, row-sum error: 3.0e-14
quadrature matrix, closed ends, max |w-1|: 4.1e-14
wrong disc function, closed ends, max |w-1|: 3.6e-15
wrong disc function, W: 0.5316
W with 40, 80, 160 rings: 0.558317, 0.557942, 0.557848
ratio of successive W shifts: 4.00
w in lowest, 80th, top ring of 160: 0.6899, 0.2107, 0.0508
W from test particles: 0.5577 +- 0.0009
largest wall-hit deviation, 8 bands: 0.94 %
largest angular-bin deviation: 1.78 sigma
direct share of escaping flow: 14.5 %
axial intensity I(0)/J0: 60.486 mm^2/sr
  shift from 80 to 160 rings: -1.0e-03 mm^2/sr
  direct share on axis: 59.5 %
I(10 deg)/I(0): 0.9584; cosine: 0.9848
I(20 deg)/I(0): 0.5689; cosine: 0.9397
I(30 deg)/I(0): 0.3242; cosine: 0.8660
I(45 deg)/I(0): 0.1802; cosine: 0.7071
I(60 deg)/I(0): 0.0971; cosine: 0.5000
half-intensity angle: 21.87 deg
share of escaping flow within 30 deg: 47.8 %
LiF: 950 K, 1e-04 Torr, 25.94 u (rough p, T)
LiF density 2.64 g/cm^3, dipole 6.3 D (rough)
emitted flux J0: 2.238e+16 /(cm^2 s)
escaping flow: 1.412e+16 /s
mass loss: 2.189 mg/h
plate distance from mouth: 200 mm
axial deposition rate: 0.00449 nm/s
time for 1 nm on axis: 223 s
plate flux at 25, 50 mm / centre: 0.9756, 0.8672
far-field law from mouth / true axial flux: 1.2309
dipolar collision radius: 0.671 nm
mean free path at charge pressure: 491 mm
collisions on axis, inside crucible: 0.0230
collisions on axis, mouth to plate: 0.0018
all-dimer vapour, LiF units / monomer case: 1.414
cold 5 mm lip: W = 0.4189; particles: 0.4208
cold lip, axial plate flux ratio: 0.9398
charge sunk 10 mm: W = 0.5306
charge sunk 10 mm, axial plate flux ratio: 0.6323
```
